# Critical Donor Density of an Oxide Semiconductor from the Mott Criterion: test program

```python
"""Mott criterion for shallow donors in a uniform dielectric medium.

Result under test: n_c = (C / a)^3, with a = eps_r * (m0/m) * a0,
is near 4.4e18 cm^-3 for m = 0.3 m0, eps_r = 9 and C = 0.26.
a: donor Bohr radius; a0: hydrogen Bohr radius; m: effective mass;
eps_r: static relative permittivity; C: empirical Mott constant;
n_c: critical density of active, uncompensated donors.
The Thomas-Fermi screening formula of a free electron gas,
k_s^2 = 4 k_F / (pi a) with k_F the Fermi wave number, is compared
with a numerical dn/dmu. Near n_c the donor potential is too strong
and varies too fast for this linearized model, so the screened
densities and binding energy are rough estimates and do not confirm C.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

MASS_RATIO = 0.3
EPS_R = 9.0
MOTT_C = 0.26
PER_NM3_TO_PER_CM3 = 1e21

# hbar^2/(2 m0) in eV nm^2 and e^2/(4 pi eps0) in eV nm
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def donor_ground_state(mass_ratio, eps_r, screening=0.0, points=6000):
    """Lowest s-state energy (eV) and mean radius (nm) on a radial grid."""
    box = 120.0
    step = box / (points + 1)
    r = step * np.arange(1, points + 1)
    t = KINETIC / mass_ratio / step**2
    potential = -COULOMB / eps_r * np.exp(-screening * r) / r
    energy, vector = eigh_tridiagonal(
        2 * t + potential, -t * np.ones(points - 1),
        select="i", select_range=(0, 0))
    weight = vector[:, 0]**2
    return energy[0], np.sum(r * weight) / np.sum(weight)


def electron_density(mu, fermi_energy, fermi_k):
    """Spin-degenerate density (nm^-3) at a temperature of 0.01 E_F."""
    k = np.linspace(0.0, 1.5 * fermi_k, 40001)
    band = KINETIC / MASS_RATIO * k**2
    occupation = expit((mu - band) / (0.01 * fermi_energy))
    return np.trapezoid(k**2 * occupation, k) / np.pi**2 \
        if hasattr(np, "trapezoid") \
        else np.trapz(k**2 * occupation, k) / np.pi**2


def screening_from_definition(density):
    """Screening wave number (nm^-1) from a finite difference dn/dmu."""
    fermi_k = (3 * np.pi**2 * density)**(1 / 3)
    fermi_energy = KINETIC / MASS_RATIO * fermi_k**2
    delta = 1e-3 * fermi_energy
    upper = electron_density(fermi_energy + delta, fermi_energy, fermi_k)
    lower = electron_density(fermi_energy - delta, fermi_energy, fermi_k)
    middle = electron_density(fermi_energy, fermi_energy, fermi_k)
    assert abs(middle / density - 1) < 1e-3
    slope = (upper - lower) / (2 * delta)
    return np.sqrt(4 * np.pi * COULOMB / EPS_R * slope)


def outer_slope(x):
    """Slope far outside of the zero-energy s wave; x = k_s a, r in a."""
    def equation(r, y):
        return [y[1], -2 * np.exp(-x * r) / r * y[0]]
    start = 1e-6
    solution = solve_ivp(equation, (start, 40.0),
                         [start - start**2, 1 - 2 * start],
                         method="DOP853", rtol=1e-10, atol=1e-12)
    assert solution.success
    return solution.y[1, -1]


def mott_product(x):
    """n^(1/3) a at which k_s a equals x."""
    return np.pi * x**2 / (4 * (3 * np.pi**2)**(1 / 3))


# Derived donor quantities and critical density
a0 = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
a_donor = EPS_R / MASS_RATIO * a0
binding = MASS_RATIO / EPS_R**2 * rydberg
n_c = (MOTT_C / a_donor)**3
n_c_025 = (0.25 / a_donor)**3

# Isolated donor: grid solution against the scaled hydrogen formulas
grid_energy, grid_radius = donor_ground_state(MASS_RATIO, EPS_R)
assert abs(-grid_energy / binding - 1) < 1e-3
assert abs(grid_radius / (1.5 * a_donor) - 1) < 1e-3
n_c_grid = (MOTT_C / (grid_radius / 1.5))**3
assert abs(n_c_grid / n_c - 1) < 3e-3
assert abs(n_c_grid * PER_NM3_TO_PER_CM3 - 4.4e18) < 0.05e18

# A mass 10% larger: density ratio from a new grid solution
heavy_radius = donor_ground_state(1.1 * MASS_RATIO, EPS_R)[1]
mass_effect = (grid_radius / heavy_radius)**3
assert abs(mass_effect - 1.1**3) < 5e-3

# Screened potential solves the linearized Poisson equation
x_, y_, z_, q_, s_ = sp.symbols("x y z q s", positive=True)
distance = sp.sqrt(x_**2 + y_**2 + z_**2)
yukawa = sp.exp(-q_ * distance) / distance
laplacian = sum(sp.diff(yukawa, v, 2) for v in (x_, y_, z_))
assert sp.simplify(laplacian / yukawa - q_**2) == 0
# The induced charge cancels one donor charge in total
induced = sp.integrate(q_**2 * s_ * sp.exp(-q_ * s_), (s_, 0, sp.oo))
assert sp.simplify(induced - 1) == 0

# Threshold for the last bound state of the screened donor
x_threshold = brentq(outer_slope, 1.0, 1.4, xtol=1e-9)
assert 1.1 < x_threshold < 1.3
assert donor_ground_state(MASS_RATIO, EPS_R, 1.1 / a_donor)[0] < 0
assert donor_ground_state(MASS_RATIO, EPS_R, 1.3 / a_donor)[0] > 0

# Densities from the screening formula against the Fermi-Dirac integral
product_simple = mott_product(1.0)
product_strict = mott_product(x_threshold)
n_simple = (product_simple / a_donor)**3
n_strict = (product_strict / a_donor)**3
for density, x in ((n_simple, 1.0), (n_strict, x_threshold)):
    assert abs(screening_from_definition(density) * a_donor / x - 1) < 1e-3

# Conditions at the critical density
k_fermi = (3 * np.pi**2 * n_c)**(1 / 3)
e_fermi = binding * (k_fermi * a_donor)**2
assert abs(e_fermi / (KINETIC / MASS_RATIO * k_fermi**2) - 1) < 1e-6
k_screen = np.sqrt(4 * k_fermi / (np.pi * a_donor))
assert abs(screening_from_definition(n_c) / k_screen - 1) < 1e-3
residual = -donor_ground_state(MASS_RATIO, EPS_R, k_screen)[0]
coarse = -donor_ground_state(MASS_RATIO, EPS_R, k_screen, 3000)[0]
assert residual > 0 and abs(coarse / residual - 1) < 2e-2
assert residual < 0.05 * binding
thermal = const.k * 300 / const.e
assert 0.5 < e_fermi / thermal < 2

cm = PER_NM3_TO_PER_CM3
print(f"effective mass ratio m/m0: {MASS_RATIO:.2f}")
print(f"relative permittivity: {EPS_R:.1f}")
print(f"Mott constant C: {MOTT_C:.2f}")
print(f"hydrogen Bohr radius: {a0:.6f} nm")
print(f"hydrogen Rydberg energy: {rydberg:.4f} eV")
print(f"length scale factor eps_r*m0/m: {EPS_R / MASS_RATIO:.2f}")
print(f"donor Bohr radius: {a_donor:.4f} nm")
print(f"grid mean radius / 1.5: {grid_radius / 1.5:.4f} nm")
print(f"donor binding energy: {1e3 * binding:.2f} meV")
print(f"grid binding energy: {-1e3 * grid_energy:.2f} meV")
print(f"C / donor Bohr radius: {MOTT_C / a_donor:.5f} nm^-1")
print(f"critical density, C=0.26: {n_c:.6f} nm^-3")
print(f"critical density, C=0.26: {n_c * cm:.3e} cm^-3")
print(f"critical density from grid radius: {n_c_grid * cm:.3e} cm^-3")
print(f"critical density, C=0.25: {n_c_025 * cm:.3e} cm^-3")
print(f"density ratio, C=0.26 to C=0.25: {n_c / n_c_025:.3f}")
print(f"edge of cube per donor at n_c: {n_c**(-1 / 3):.3f} nm")
print(f"cube edge / donor Bohr radius: {1 / MOTT_C:.3f}")
print(f"density factor for 10% larger mass (grid): {mass_effect:.3f}")
print(f"n^(1/3)*a for k_s*a = 1: {product_simple:.4f}")
print(f"density for k_s*a = 1: {n_simple * cm:.3e} cm^-3")
print(f"k_s*a where last bound state vanishes: {x_threshold:.4f}")
print(f"n^(1/3)*a at that threshold: {product_strict:.4f}")
print(f"density at that threshold: {n_strict * cm:.3e} cm^-3")
print(f"ratio of the two screening densities: {n_strict / n_simple:.2f}")
print(f"Fermi wave number at n_c: {k_fermi:.4f} nm^-1")
print(f"k_F*a at n_c: {k_fermi * a_donor:.4f}")
print(f"k_s*a at n_c: {k_screen * a_donor:.4f}")
print(f"screening length at n_c: {1 / k_screen:.3f} nm")
print(f"screened binding energy at n_c: {1e3 * residual:.2f} meV")
print(f"screened / isolated binding: {100 * residual / binding:.1f} %")
print(f"Fermi energy at n_c: {1e3 * e_fermi:.1f} meV")
print(f"thermal energy at 300 K: {1e3 * thermal:.1f} meV")
print("all tests passed")
```

Output:

```
effective mass ratio m/m0: 0.30
relative permittivity: 9.0
Mott constant C: 0.26
hydrogen Bohr radius: 0.052918 nm
hydrogen Rydberg energy: 13.6057 eV
length scale factor eps_r*m0/m: 30.00
donor Bohr radius: 1.5875 nm
grid mean radius / 1.5: 1.5876 nm
donor binding energy: 50.39 meV
grid binding energy: 50.39 meV
C / donor Bohr radius: 0.16378 nm^-1
critical density, C=0.26: 0.004393 nm^-3
critical density, C=0.26: 4.393e+18 cm^-3
critical density from grid radius: 4.393e+18 cm^-3
critical density, C=0.25: 3.905e+18 cm^-3
density ratio, C=0.26 to C=0.25: 1.125
edge of cube per donor at n_c: 6.106 nm
cube edge / donor Bohr radius: 3.846
density factor for 10% larger mass (grid): 1.331
n^(1/3)*a for k_s*a = 1: 0.2539
density for k_s*a = 1: 4.090e+18 cm^-3
k_s*a where last bound state vanishes: 1.1906
n^(1/3)*a at that threshold: 0.3599
density at that threshold: 1.165e+19 cm^-3
ratio of the two screening densities: 2.85
Fermi wave number at n_c: 0.5067 nm^-1
k_F*a at n_c: 0.8044
k_s*a at n_c: 1.0120
screening length at n_c: 1.569 nm
screened binding energy at n_c: 0.91 meV
screened / isolated binding: 1.8 %
Fermi energy at n_c: 32.6 meV
thermal energy at 300 K: 25.9 meV
all tests passed
```
